# Plating time of a copper film from Faraday's law

## Problem

A flat test coupon carries a thin conducting seed layer of copper. It is the cathode in an acid copper sulfate bath, where copper is present as Cu²⁺ ions. A constant current of 10 mA per square centimetre of plated surface flows, and all of its charge goes into the deposition of copper.

Use Faraday's law to show that a copper film 100 nm thick takes about 27 seconds to plate. Then state what the calculation assumes, and estimate how well the assumptions hold.

Take the density of copper as $\rho=8960\ \mathrm{kg/m^3}$, its molar mass as $M=0.06355\ \mathrm{kg/mol}$ and the Faraday constant as $F=96485\ \mathrm{C/mol}$. The current density $j$ is a positive magnitude, although the current at a cathode is often given a negative sign. The thickness $d$ is that of the plated copper alone, without the seed layer.

## Hints

**Hint 1.** Write the half-reaction at the cathode. How many electrons does one copper ion need to become a neutral atom?

**Hint 2.** Consider an area $A$ of the film. Express its volume, then its mass, then its amount in moles. The area should disappear from the final answer.

**Hint 3.** The Faraday constant is the magnitude of the charge of one mole of electrons. What charge does the film require?

**Hint 4.** A constant current delivers a charge proportional to time. Set the useful part of this charge equal to the charge required.

**Hint 5.** Convert the current density to A/m² before inserting numbers. A square metre contains $10^4$ square centimetres.

## Full solution

### From charge to thickness

The reaction at the cathode is

$$\mathrm{Cu^{2+}}+2e^-\longrightarrow \mathrm{Cu}.$$

Each deposited atom therefore needs $z=2$ electrons. The reduction may pass through an intermediate Cu⁺ ion, but an ion that starts as Cu²⁺ and ends as metal has still taken up two electrons in total.

A film of area $A$ and thickness $d$ has volume $Ad$ and mass $m=\rho Ad$. Dividing by the molar mass gives the amount of copper,

$$n=\frac{m}{M}=\frac{\rho A d}{M}.$$

One mole of electrons carries a charge of magnitude $F=N_A e$, where $N_A$ is the Avogadro constant and $e$ the elementary charge. One mole of copper needs $z$ moles of electrons, so the film requires

$$Q_{\mathrm{Cu}}=zFn=\frac{zF\rho A d}{M}.$$

This is Faraday's law: the amount deposited is proportional to the charge that serves the reaction.

The current through the area $A$ is $jA$. In a time $t$ it supplies the charge $jAt$. Let $\eta$ be the current efficiency, the fraction of this charge that ends up reducing copper to metal. Then

$$\eta jAt=\frac{zF\rho A d}{M}.$$

The area appears once on each side and cancels. Dividing by $\eta j$ gives

$$\boxed{t=\frac{zF\rho d}{\eta M j}}.$$

The units confirm the arrangement of the factors:

$$\frac{(\mathrm{C/mol})(\mathrm{kg/m^3})(\mathrm{m})}{(\mathrm{kg/mol})(\mathrm{A/m^2})}=\frac{\mathrm{C}}{\mathrm{A}}=\mathrm{s}.$$

### Numbers

The current density is

$$j=10\ \mathrm{mA/cm^2}=0.010\ \mathrm{A}\times10^4\ \mathrm{m^{-2}}=100\ \mathrm{A/m^2},$$

and the thickness is $d=1.00\times10^{-7}\ \mathrm m$. The amount of copper per area is

$$\frac nA=\frac{8960\times1.00\times10^{-7}}{0.06355}\ \mathrm{mol/m^2}=0.014099\ \mathrm{mol/m^2}.$$

The charge needed per area is

$$q=zF\frac nA=2\times96485\times0.014099\ \mathrm{C/m^2}=2721\ \mathrm{C/m^2}.$$

With $\eta=1$, the time is

$$t=\frac qj=\frac{2721\ \mathrm{C/m^2}}{100\ \mathrm{A/m^2}}=27.2\ \mathrm s.$$

This is the required result of about 27 seconds. The film grows at the rate $d/t=3.68$ nm/s.

### Reading the result

The time is proportional to thickness and inversely proportional to current density. Doubling $j$ halves the time, as long as the efficiency stays the same. As $\eta$ tends to zero at fixed $j$, the time grows without limit, because the current then serves other reactions.

The valence matters as much as the thickness. If the copper in the bath were Cu⁺, one electron per atom would suffice, and the same current would plate the film in 13.6 s.

Neither the temperature nor the voltage appears in the formula. The power supply adjusts the voltage to maintain the chosen current, and the voltage needed depends on the temperature. Once the current and its efficiency are given, counting charge fixes the amount of metal.

### A check by counting atoms

The same time can be found without the density or the molar mass. Copper has a face-centred cubic lattice, with four atoms in each cube of edge $a$. A film of area $A$ contains $4Ad/a^3$ atoms and needs $4zeAd/a^3$ of charge. Setting this equal to $jAt$ for $\eta=1$ gives

$$t=\frac{4zed}{a^3j}.$$

Take $a=0.3615$ nm and a square patch of side $20a=7.23$ nm. An atomic layer parallel to a cube face has thickness $a/2$ and contains two atoms per area $a^2$, hence $2\times20^2=800$ atoms on this patch. A height of 100 nm holds 553 complete layers, or 442 400 atoms. The current through the patch delivers one pair of electrons every 61.3 microseconds on average, so

$$t=442\,400\times61.3\times10^{-6}\ \mathrm s=27.1\ \mathrm s.$$

This is 0.3% below the first result. Leaving out the incomplete last layer accounts for about 0.05%. The rest comes from the material data: the chosen density and lattice constant do not correspond to quite the same number of atoms per volume. The difference does not affect the answer of 27 seconds.

## When the assumptions hold

The formula is a charge balance. Its simple use here assumes a dense film, a flat surface, a steady current and unit efficiency. The following estimates use rough typical values for the bath and the seed layer at 25 °C.

**Can the bath supply enough copper?** Suppose that ions reach the surface by diffusion across a stagnant layer of thickness $\delta=50$ micrometres. The acid is assumed to carry most of the ionic current, so the drift of copper ions in the electric field is neglected. In the steady state the concentration varies linearly across the layer. If it is lower at the surface than in the bulk by $\Delta c$, the flux of ions is $D\Delta c/\delta$, where $D$ is their diffusion coefficient. Each mole of ions consumes the charge $2F$, so the flux must equal $j/(2F)$. Therefore

$$\Delta c=\frac{j\delta}{2FD}.$$

With $D=5\times10^{-10}\ \mathrm{m^2/s}$,

$$\Delta c=\frac{100\times5\times10^{-5}}{2\times96485\times5\times10^{-10}}\ \mathrm{mol/m^3}=51.8\ \mathrm{mol/m^3}.$$

For a bulk concentration of 600 mol/m³ this is a fall of 8.6%. The diffusion time $\delta^2/D=5$ s is well below the plating time, so the steady profile has time to form.

In the steady state, the surface would run out of copper ions when $\Delta c$ reached 600 mol/m³. Since $\Delta c$ is proportional to $j$, this happens at $10\times600/51.8\approx116$ mA/cm² in this model. A larger current, held long enough, would have to be carried partly by other reactions, and the efficiency would fall. Just above this limit, a film of 100 nm can still be finished before the surface runs out of copper ions: at 116 mA/cm² it takes only about 2.3 s, which is less than the diffusion time. At 200 mA/cm² and above, the surface runs out first in this model. At 10 mA/cm² the supply is sufficient.

**Does some charge merely charge the surface?** The interface between metal and bath stores charge like a capacitor. For a capacitance of 0.5 F/m² and a potential step of 0.3 V, the stored charge is 0.15 C/m². Relative to the 2721 C/m² needed for the film, this is 0.0055%, which is negligible.

**Is the current uniform?** The seed layer is thin and therefore resistive. Let the coupon be a disc of radius $R$, contacted around its rim. If deposition is uniform, the current used inside a circle of radius $r$ is $\pi r^2j$. It must cross a circumference $2\pi r$ within the seed layer, so the current per width is

$$K(r)=\frac{\pi r^2j}{2\pi r}=\frac{jr}{2}.$$

For a sheet resistance $R_s$, the magnitude of the potential gradient is $R_sK$. Integrating from the centre to the rim gives the potential drop

$$\Delta V=\int_0^R R_s\frac{jr}{2}\,dr=\frac{R_sjR^2}{4}.$$

A seed layer 20 nm thick with resistivity $4\times10^{-8}$ ohm m has $R_s=2$ ohm per square. For $R=10$ mm the drop is

$$\Delta V=\frac{2\times100\times(0.010)^2}{4}\ \mathrm V=5.0\ \mathrm{mV}.$$

Electrons enter at the rim, so the metal there is more negative than at the centre and copper deposits faster. In the Tafel regime, where the reverse reaction is negligible, the local rate depends exponentially on the driving potential. With a transfer coefficient $\alpha=0.5$ and gas constant $R_g$, the ratio of the rates at rim and centre is about

$$\exp\left(\frac{\alpha F\Delta V}{R_gT}\right)=1.10.$$

The rim would initially grow about 10% faster than the centre. The estimate leaves out the resistance of the bath. If the coupon and a parallel anode both fill the cross-section of the bath, this resistance evens out the current and the difference is smaller. In a wider bath, current also crowds towards the rim of the coupon, and the difference can be larger. The drop in the seed layer shrinks during plating. If the new copper has the same resistivity as the seed, the growth of the metal from 20 nm to 120 nm lowers the sheet resistance sixfold.

Uneven current does not spoil the charge balance. If $j$ is the average over the coupon and the efficiency is one everywhere, 27 seconds is the time at which the average thickness reaches 100 nm. The local thickness at that moment may be larger or smaller.

**How does this compare with chip manufacture?** Copper interconnects are plated from acid copper sulfate baths, and a current density of order 10 mA/cm² is a realistic rough value. Two features of a production wafer depart strongly from the coupon. The first is size. A wafer of radius 150 mm is 15 times larger in radius, so with the same seed layer and current density the drop required for uniform plating is $15^2=225$ times larger, or about 1.1 V. Such a drop is far too large to be ignored. A thicker seed layer or a lower starting current reduces it, and shaping the current in the bath can counteract its effect. The second feature is the pattern of trenches, which changes the amount of copper needed. For the dimensions in the second variation below, it moves the time by half of its original value.

## Variation 1: oxygen takes part of the current

**Question.** The bath contains dissolved air. Oxygen that reaches the cathode is reduced there and uses up electrons. The total current density is held at 10 mA/cm². How long does the 100 nm film take now? Use an oxygen concentration of $c=0.25\ \mathrm{mol/m^3}$, a diffusion coefficient of $2\times10^{-9}\ \mathrm{m^2/s}$ and the same stagnant layer of 50 micrometres.

**Solution.** In acid the reaction is

$$\mathrm{O_2}+4\mathrm{H^+}+4e^-\longrightarrow2\mathrm{H_2O}.$$

Assume that every oxygen molecule reacts as soon as it arrives. Its concentration at the surface is then zero, and the steady flux is $D_{\mathrm O}c/\delta$. This is the largest steady flux that the layer can carry for the given bulk concentration. With four electrons per molecule, the current density lost to oxygen is

$$j_{\mathrm O}=\frac{4FD_{\mathrm O}c}{\delta}
=\frac{4\times96485\times2\times10^{-9}\times0.25}{5\times10^{-5}}\ \mathrm{A/m^2}
=3.86\ \mathrm{A/m^2},$$

or 0.386 mA/cm². The remaining current deposits copper, so

$$\eta=\frac{j-j_{\mathrm O}}{j}=1-\frac{3.86}{100}=0.961.$$

The charge required by the copper has not changed, but a smaller part of the current supplies it. The time becomes

$$t=\frac{27.2\ \mathrm s}{0.961}=28.3\ \mathrm s.$$

The loss adds about one second. Oxygen already present in the layer reacts faster at the start, but this adds little. Even if all of it were reduced as an extra, it would use $4Fc\delta\approx4.8\ \mathrm{C/m^2}$, less than 0.2% of the charge needed for the film.

The factor $1/\eta$ can be tested on the atom count. Let each arriving pair of electrons deposit an atom with probability 0.961 and otherwise be lost. In one random sequence, the 442 400 atoms were complete after 28.2 s. This agrees with the atom-count time divided by the efficiency, $27.1/0.961=28.2$ s.

The relative loss depends on the plating current. In this model $j_{\mathrm O}$ is fixed by diffusion, so at 1 mA/cm² oxygen would take about 39% of the current. Unit efficiency is a good approximation at 10 mA/cm² and a poor one at a tenth of that value.

## Variation 2: a surface with trenches

**Question.** The surface now has parallel rectangular trenches of depth $h=100$ nm and width $w=50$ nm, repeated with a pitch $p=100$ nm. These are the dimensions after the seed layer has been applied. The current density of 10 mA/cm² refers to the projected area, as seen from above. How long does it take to fill the trenches and finish with a flat surface 100 nm above the original top surface? Take unit efficiency.

**Solution.** Consider one period of the pattern and a length $L$ along the trench. The copper above the original top surface has volume $dpL$. The trench adds the volume $hwL$. Dividing the total by the projected area $pL$ gives the equivalent thickness

$$d_{\mathrm{eq}}=\frac{dpL+hwL}{pL}=d+\frac{hw}{p}.$$

For the given dimensions,

$$d_{\mathrm{eq}}=100\ \mathrm{nm}+\frac{100\times50}{100}\ \mathrm{nm}=150\ \mathrm{nm}.$$

Faraday's law applies to the amount of copper, so $d_{\mathrm{eq}}$ replaces $d$:

$$t=27.2\ \mathrm s\times\frac{150}{100}=40.8\ \mathrm s.$$

Filling the trenches costs half as much copper as the flat film above them. If the pitch grows at fixed $h$ and $w$, the added term $hw/p$ tends to zero and the flat-film result returns.

The choice of reference area matters. Before plating, one period of the surface has 50 nm of top surface, 50 nm of trench floor and two walls of 100 nm, in total 300 nm of contour above 100 nm of projected width. The average current density on the true surface is therefore one third of the quoted value, about 3.3 mA/cm². If the copper grew equally fast everywhere, the initial growth rate normal to the surface would be $3.68/3\approx1.2$ nm/s.

The charge balance gives the total amount of copper but does not say where it goes. If copper closes the trench mouth too early, a void remains inside. Baths for interconnects contain organic additives that favour growth from the trench bottom. The 40.8 s result assumes that the fill is complete and free of voids.

The numerical output lists the values used in the solution and in both variations.

## Values computed for the example and the checks

```
MAIN RESULT
Faraday constant: 96485.33 C/mol
copper density: 8960 kg/m3
copper molar mass: 0.06355 kg/mol
film thickness: 100 nm
current density: 10 mA/cm2
copper per area: 0.014099 mol/m2
charge per area: 2720.7 C/m2
plating time, unit efficiency: 27.21 s
growth rate: 3.675 nm/s
time if z were 1: 13.60 s
ATOM COUNT
lattice constant: 0.3615 nm
patch side: 7.23 nm
atoms in patch: 442400 
time for one electron pair: 61.3 microseconds
time from atom count: 27.12 s
BATH (rough parameters)
temperature: 298.15 K
stagnant layer: 50 micrometres
oxygen diffusion coefficient: 2e-09 m2/s
oxygen concentration: 0.25 mol/m3
oxygen limiting current: 0.386 mA/cm2
efficiency with oxygen loss: 0.961 
time with oxygen loss: 28.30 s
time from random pairs: 28.20 s
copper diffusion coefficient: 5e-10 m2/s
copper ion concentration: 600 mol/m3
copper depletion at surface: 51.8 mol/m3
depletion share: 8.6 %
double-layer capacitance: 0.5 F/m2
potential step: 0.3 V
double-layer charge share: 0.0055 %
SEED LAYER (rough parameters)
seed thickness: 20 nm
seed resistivity: 4e-08 ohm m
sheet resistance: 2 ohm per square
coupon radius: 10 mm
coupon rim-to-centre drop: 5.00 mV
transfer coefficient alpha: 0.5 
exchange current density: 1 mA/cm2
rate difference, Tafel: 10.2 %
rate difference, Butler-Volmer: 10.2 %
wafer radius: 150 mm
wafer rim-to-centre drop: 1.12 V
TRENCHES (rough dimensions)
trench depth: 100 nm
trench width: 50 nm
trench pitch: 100 nm
equivalent thickness: 150.0 nm
time to fill and cover: 40.81 s
```
